# Image screening of a donor transition level near a metal gate

## Problem

A single donor lies a distance $d=1$ nm from a planar, grounded metal gate. The oxide has static relative permittivity $\varepsilon_s=20$ and electronic (high-frequency) relative permittivity $\varepsilon_\infty=4$. Treat the gate as an ideal conductor at flat band, and let the oxide fill the half-space $z>0$.

The level $\varepsilon(+/0)$ is the Fermi level at which the formation energies of the plus and neutral states are equal, each state being relaxed in its own geometry. Measure it upward from the oxide band edge fixed by the local electrostatic potential in the absence of the donor.

1. Find the sign and size of the shift of $\varepsilon(+/0)$ relative to the same donor deep in the oxide.
2. Find the corresponding shifts of the two vertical levels, for which the ions do not move when the electron is added or removed.
3. Determine how far the answer to part 1 survives in a thin gate stack with a real metal.

## Solution

### The level as a difference of total energies

Let $E_F$ be the Fermi level measured from the band edge $E_b$. Forming the plus state sends one electron to the reservoir, at energy $E_b+E_F$. With $c$ collecting the host energy and the atomic chemical potentials,

$$E_f(+)=E(+)+E_b+E_F+c,\qquad E_f(0)=E(0)+c .$$

Setting these equal gives

$$\varepsilon(+/0)=E(0)-E(+)-E_b .$$

Let $\Delta$ denote the value near the gate minus the value deep in the oxide. At flat band the electrostatic reference $E_b$ is the same in both places, so

$$\Delta\varepsilon(+/0)=\Delta E(0)-\Delta E(+).$$

An electron or hole added at the band edge would itself be screened by the gate. That quasiparticle shift is not part of the reference chosen here.

### The plus state

Relaxed ions contribute their full response, so the donor charge $+e$ sits in a medium of permittivity $\varepsilon_s$; part 2 derives this from an energy minimum. The potential must vanish on the gate. It does so if an image charge $-e$ is placed at $z=-d$:

$$\phi=\frac{e}{4\pi\varepsilon_0\varepsilon_s}\left(\frac1{r_1}-\frac1{r_2}\right),$$

where $r_1$ and $r_2$ are the distances to donor and image, equal on the plane $z=0$. The first term is also present deep in the oxide and cancels in $\Delta$. The second is the potential induced by the gate. At the donor, $r_2=2d$ and

$$\phi_{\rm ind}=-\frac{e}{8\pi\varepsilon_0\varepsilon_s d}=-36\ \text{mV}.$$

The energy is not $e\phi_{\rm ind}$, because the induced charge grows along with the donor charge. When the donor carries $\lambda e$, the induced potential is $\lambda\phi_{\rm ind}$. Charging from $\lambda=0$ to $1$ therefore costs

$$\Delta E(+)=\int_0^1 e\,\lambda\phi_{\rm ind}\,d\lambda=\tfrac12 e\phi_{\rm ind}=-\frac{e^2}{16\pi\varepsilon_0\varepsilon_s d}\equiv -A_s .$$

The gate is at zero potential, so charge flowing onto it adds no work.

The factor one half can be confirmed from the force. For a donor at height $z$, the field on the gate at radius $r$ has magnitude $2ez/[4\pi\varepsilon_0\varepsilon_s(r^2+z^2)^{3/2}]$. The attraction is the integral of the electrostatic stress:

$$F=\int_0^\infty\tfrac12\varepsilon_0\varepsilon_sE^2\,2\pi r\,dr
=\frac{e^2z^2}{4\pi\varepsilon_0\varepsilon_s}\int_0^\infty\frac{r\,dr}{(r^2+z^2)^3}
=\frac{e^2}{16\pi\varepsilon_0\varepsilon_s z^2},$$

since the last integral equals $1/(4z^4)$. Integrating $F$ from $z=d$ to infinity returns $A_s$.

### The neutral state

Take the neutral donor as a charge $+e$ at the centre of a spherical electron cloud of charge $-e$ that does not reach the metal. By Gauss's law its potential vanishes everywhere outside the cloud. The gate condition $\phi=0$ is then met with no induced charge, and $\Delta E(0)=0$ as long as the gate responds only to the mean charge density.

If the cloud is displaced by $\delta$ away from the gate, a dipole remains. Its energy is the sum over the donor charges and their images:

$$\Delta E(0)=-\frac{e^2}{8\pi\varepsilon_0\varepsilon_s}\left[\frac1{2d}-\frac{2}{2d+\delta}+\frac1{2d+2\delta}\right].$$

For $\delta=0.1$ nm this is $-0.078$ meV, negligible beside the plus-state energy $-A_s=-18$ meV.

The mean-density picture leaves out one term. A metal fast enough to follow the bound electron images it at its instantaneous height $z$, with only $\varepsilon_\infty$ screening. Averaging the charge-image sum over a spherical cloud then gives

$$\Delta E(0)=-\frac{e^2}{16\pi\varepsilon_0\varepsilon_\infty}\left[\left\langle\frac1z\right\rangle-\frac1d\right].$$

For a shell of radius $a=0.3$ nm, $\langle1/z\rangle=\ln[(d+a)/(d-a)]/(2a)=1.032$ nm$^{-1}$, and this van der Waals term is about $-2.9$ meV. The value depends strongly on the assumptions. For a Drude metal with a plasma energy of 8 to 15 eV it falls to between 0.4 and 0.8 of this when the donor excitation energy is 1 to 2 eV, and to less than a third when that energy is near 8 eV. It grows with the mean square size of the cloud: for a wavefunction $e^{-\kappa r}$ with $\kappa=2.81$ nm$^{-1}$ the leading term for a fast ideal metal is about $-11$ meV. It lowers the level shift and is not included in the results below.

### Answer to part 1

$$\boxed{\Delta\varepsilon(+/0)=+\frac{e^2}{16\pi\varepsilon_0\varepsilon_s d}}$$

With $e^2/(4\pi\varepsilon_0)=1.440$ eV nm,

$$\Delta\varepsilon(+/0)=\frac{1.440\ \text{eV nm}}{4\times20\times1\ \text{nm}}=0.018\ \text{eV}=18\ \text{meV}.$$

The gate stabilizes the charged state, so the donor is easier to ionize and its level moves up, towards the conduction band. A finite-difference solution of Poisson's equation that uses no image charge gives $\Delta E(+)=-18.000$ meV, in agreement.

For a donor charge $qe$ the image energy is $-q^2A_s$. The level between charges $q+1$ and $q$ therefore shifts by

$$-q^2A_s+(q+1)^2A_s=(2q+1)A_s .$$

The $(2+/+)$ level of a double donor would rise by $3\times18=54$ meV.

### Part 2: frozen ions

Let $\mathbf P$ be the ionic polarization and $\chi=\varepsilon_s-\varepsilon_\infty$ the ionic susceptibility. In linear response the electrostatic and lattice energy is

$$U=\int\left[\tfrac12\varepsilon_0\varepsilon_\infty E^2+\frac{P^2}{2\varepsilon_0\chi}\right]dV,\qquad \nabla\cdot(\varepsilon_0\varepsilon_\infty\mathbf E+\mathbf P)=q\rho_1,$$

where $\rho_1$ is the charge density of a donor with net charge $e$. Short-range bond relaxation is assumed to be unaffected by the gate and cancels in $\Delta$.

First find the relaxed polarization. At fixed charge, $\varepsilon_0\varepsilon_\infty\delta\mathbf E+\delta\mathbf P$ has no divergence. Since $\mathbf E=-\nabla\phi$ with $\phi=0$ on the gate, integration by parts gives

$$\int\mathbf E\cdot(\varepsilon_0\varepsilon_\infty\delta\mathbf E+\delta\mathbf P)\,dV=0 .$$

This eliminates $\delta\mathbf E$ from the variation of $U$:

$$\delta U=\int\left(\frac{\mathbf P}{\varepsilon_0\chi}-\mathbf E\right)\cdot\delta\mathbf P\,dV .$$

The minimum is at $\mathbf P=\varepsilon_0\chi\mathbf E$. The total permittivity is then $\varepsilon_\infty+\chi=\varepsilon_s$, which justifies the value used in part 1.

Now let $\mathbf E_1$ be the field of $\rho_1$ beside the gate with unit relative permittivity, so that $\nabla\cdot(\varepsilon_0\mathbf E_1)=\rho_1$. In the relaxed plus state $\mathbf E=\mathbf E_1/\varepsilon_s$ and $\mathbf P=\varepsilon_0\chi\mathbf E_1/\varepsilon_s$. Freeze this $\mathbf P$ and change the donor charge to $q$. The constraint becomes

$$\varepsilon_0\varepsilon_\infty\nabla\cdot\mathbf E=\left(q-\frac{\chi}{\varepsilon_s}\right)\rho_1
\quad\Rightarrow\quad
\mathbf E=\left(q-\frac{\chi}{\varepsilon_s}\right)\frac{\mathbf E_1}{\varepsilon_\infty}.$$

With $I=\tfrac12\varepsilon_0\int E_1^2\,dV$, the energy is

$$U(q)=I\left[\frac{(q-\chi/\varepsilon_s)^2}{\varepsilon_\infty}+\frac{\chi}{\varepsilon_s^2}\right].$$

For $q=1$, $1-\chi/\varepsilon_s=\varepsilon_\infty/\varepsilon_s$, and

$$U(1)=I\,\frac{\varepsilon_\infty+\chi}{\varepsilon_s^2}=\frac{I}{\varepsilon_s}.$$

For $q=0$,

$$U(0)=I\,\frac{\chi(\chi+\varepsilon_\infty)}{\varepsilon_s^2\varepsilon_\infty}=I\,\frac{\chi}{\varepsilon_s\varepsilon_\infty}=I\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).$$

The image result with unit permittivity gives $\Delta I=-e^2/(16\pi\varepsilon_0d)$. Define $A_\infty=e^2/(16\pi\varepsilon_0\varepsilon_\infty d)=90$ meV. In the plus geometry the vertical level shifts by

$$\Delta U(0)-\Delta U(1)=\Delta I\left(\frac1{\varepsilon_\infty}-\frac2{\varepsilon_s}\right)=2A_s-A_\infty=36-90=-54\ \text{meV}.$$

In the neutral geometry $\mathbf P=0$. The neutral energy is unchanged by the gate and the plus energy changes by $-A_\infty$, so the vertical level shifts by $+A_\infty=+90$ meV.

The mean of the two vertical shifts is $A_s=18$ meV, the relaxed result. The negative value has a direct reading. With the ions frozen in the plus geometry, the effective source $q-\chi/\varepsilon_s$ is $+0.2$ before the electron is added and $-0.8$ after it. The gate therefore stabilizes the final state more than the initial one. The statement that the gate raises the level thus holds here for the relaxed level, but not for electron capture at fixed ions.

### Part 3: a real metal and a thin film

**Screening length of the gate.** Let the metal screen over a Thomas–Fermi length $\lambda$, with background permittivity 1. For in-plane wavevector $k$, the potential between gate and donor is proportional to $e^{-k(d-z)}+R\,e^{-k(d+z)}$. In the metal it varies as $e^{\kappa z}$ with $\kappa=\sqrt{k^2+\lambda^{-2}}$. Continuity of $\phi$ and of the normal displacement at $z=0$ requires

$$\varepsilon_sk(1-R)=\kappa(1+R)\quad\Rightarrow\quad R=\frac{\varepsilon_sk-\kappa}{\varepsilon_sk+\kappa}.$$

Each component of the donor potential has amplitude $e/(2\varepsilon_0\varepsilon_sk)$. Integrating over $k\,dk/2\pi$, with the charging factor one half,

$$\Delta E(+)=\frac{e^2}{8\pi\varepsilon_0\varepsilon_s}\int_0^\infty R(k)\,e^{-2kd}\,dk .$$

The ideal gate is $R=-1$, which recovers $-A_s$. For small $k$, $R\approx-(1-\varepsilon_s\lambda k)/(1+\varepsilon_s\lambda k)\approx-e^{-2k\varepsilon_s\lambda}$, as if the gate were moved back by $\varepsilon_s\lambda$. The ideal result therefore needs $d\gg\varepsilon_s\lambda$, not merely $d\gg\lambda$. For $\lambda=0.05$ nm, $\varepsilon_s\lambda=1$ nm, equal to $d$. The displaced-gate estimate is $18/2=9$ meV, and the full integral gives 8.0 meV. The estimate fails for $d$ well below $\varepsilon_s\lambda$: $R$ is positive at large $k$, and for this $\lambda$ the full integral changes sign near $d=0.3$ nm, a distance at which the continuum model is no longer reliable.

**Finite film.** Replacing the metal by a dielectric $\varepsilon_2$ replaces $\kappa$ by $\varepsilon_2k$, so $R=(\varepsilon_s-\varepsilon_2)/(\varepsilon_s+\varepsilon_2)$. This is positive when $\varepsilon_2<\varepsilon_s$: a less polarizable neighbour raises the energy of the plus state and opposes the gate. Consider a 2 nm oxide film followed by a 1 nm layer and a thick substrate, with model permittivities set to 3.9 and 11.7 to stand roughly for silicon dioxide and undoped silicon. Solving Poisson's equation for these layers gives a level shift of about 15 meV with an ideal gate and about 2.5 meV with the screened gate.

**Anisotropy.** Let the permittivity be $\varepsilon_z$ along the normal and $\varepsilon_p$ in the plane. The decay constant becomes $k\sqrt{\varepsilon_p/\varepsilon_z}$ and the amplitude $e/(2\varepsilon_0\sqrt{\varepsilon_z\varepsilon_p}\,k)$. The $k$ integral for an ideal gate supplies a factor $\sqrt{\varepsilon_z/\varepsilon_p}/(2d)$, so $\varepsilon_z$ cancels and $\varepsilon_s$ is replaced by $\varepsilon_p$. With $\varepsilon_z=20$ and $\varepsilon_p=16$ the shift is 22.5 meV.

### Reading the number beside a real stack

The parameters are rough values in the regime of hafnium dioxide under a metal gate. Of the idealizations varied in part 3, the ideal gate and the thick oxide together matter most: in the model stack above, giving up both takes 18 meV down to about 2.5 meV. That smaller value is itself uncertain, because a Thomas–Fermi metal with a sharp boundary and a local permittivity are both crude on a 1 nm scale. It is also a difference of opposing terms, so even its sign is not fixed. In the same stack the shift is about 6 meV for $\lambda=0.03$ nm, passes through zero near $\lambda=0.07$ nm and is about $-3$ meV for $\lambda=0.1$ nm. At $\lambda=0.05$ nm it passes through zero near $d=1.2$ nm, and it is negative again at $d=0.2$ nm. Raising the background permittivity of the metal from 1 to 2 at the same decay length takes the 2.5 meV to about 7 meV. For the 0.3 nm shell and a fast metal with $\lambda=0.05$ nm, the van der Waals term of the neutral state is about $-1.6$ meV in a thick oxide and about $-0.9$ meV in this stack (taking electronic permittivities of 2.1 for the layer and 11.7 for the substrate), which is not negligible beside 2.5 meV. Neither the 18 meV nor its sign should be quoted as the shift in a real thin stack.

Other energy scales must be kept in view for the same donor:

- **Gate field.** An oxide field of 1 MV/cm, or 0.1 V/nm, moves the level by 100 meV relative to the Fermi level of an ideal gate, in a direction set by the sign of the field. With the screened gate, continuity of the displacement puts a further drop of $\varepsilon_s\lambda$ times the field inside the metal, so for $\lambda=0.05$ nm the total is 200 meV. It does not move the level relative to the local band edge in this model.
- **Temperature.** At 300 K, $k_BT=25.9$ meV. The ratio of ionized to neutral donors is $(g_+/g_0)\exp[(\varepsilon(+/0)-E_F)/k_BT]$. At fixed $E_F$, an 18 meV rise multiplies it by $e^{18/25.9}\approx2.0$.
- **Spin degeneracy.** With $g_+=1$ and $g_0=2$, half filling occurs at $E_F=\varepsilon(+/0)-k_BT\ln2$, which is 17.9 meV below the level. Its closeness to the image shift is a coincidence of the chosen numbers, and it is present far from the gate as well.
- **Tunnelling.** For an assumed depth of 2 eV and a mass of 0.15 electron masses, the decay constant is $\sqrt{2mE}/\hbar=2.81$ nm$^{-1}$ and $e^{-2\times2.81\times1}\approx0.0037$. Taking the depth itself as the prefactor gives a level width of about 7 meV. This is an order-of-magnitude estimate that ignores lattice relaxation, but it shows that a donor this close to the gate need not have a sharp level on the scale of the shift.

The numerical output below lists the inputs and the computed energies.

## Numbers as computed

```
INPUTS (rough values, hafnium-dioxide regime)
static permittivity: 20.0 (relative)
electronic permittivity: 4.0 (relative)
donor-gate distance: 1.0 nm
temperature: 300 K
e^2/(4 pi eps0): 1.43996 eV nm
IDEAL GATE, THICK OXIDE
induced potential at donor: -36.00 mV
plus-state energy change, formula: -18.000 meV
plus-state energy change, Poisson: -18.000 meV
work against gate stress: 18.000 meV
image force on donor: 18.00 meV/nm
shell radius of neutral test donor: 0.3 nm
spherical neutral energy change: -8.4e-15 meV
relaxed (+/0) level shift: 18.00 meV
relaxed (2+/+) level shift: 54.00 meV
vertical shift, neutral geometry: 90.00 meV
vertical shift, plus geometry: -54.00 meV
NEGLECTED EFFECTS
gate screening length: 0.05 nm
level shift with screened gate: 8.02 meV
oxide film thickness: 2.0 nm
SiO2 interlayer thickness: 1.0 nm
SiO2 permittivity: 3.9 (relative)
silicon permittivity: 11.7 (relative)
level shift in stack, ideal gate: 14.58 meV
level shift in stack, screened gate: 2.52 meV
in-plane permittivity, anisotropic case: 16.0 (relative)
level shift, anisotropic oxide: 22.50 meV
off-centre electron displacement: 0.1 nm
neutral energy change, off-centre: -0.078 meV
oxide field: 1.0 MV/cm
field shift relative to gate Fermi level: 100.0 meV
thermal energy kT: 25.85 meV
spin-degeneracy offset kT ln 2: 17.92 meV
ionization factor exp(shift/kT): 2.01 (ratio)
assumed donor depth: 2.0 eV
assumed tunnelling mass: 0.15 electron masses
tunnelling decay constant: 2.81 1/nm
tunnelling factor: 0.0037 (ratio)
crude tunnelling width, depth x factor: 7.3 meV
```
